# Separating magnetic and electrostatic electron phases by turning the specimen over: a numerical check

```python
"""
Result under test: a specimen turned upside down (180 degrees about an in-plane axis)
keeps its electrostatic electron phase and reverses its magnetic one, once the second
image is mirrored into register:
    phase_upright(rho) = phi_e(rho) + phi_m(rho)
    phase_flipped(P rho) = phi_e(rho) - phi_m(rho)
    phi_e = C_E * integral V dz,   phi_m = -(e/hbar) * integral A_z dz
The beam runs along +z, the electron charge is -e, C_E = e/(hbar v), and P is the
in-plane part of the rotation R. Lengths in nm, energies in eV, potentials in V,
fields in T, phases in rad. muM means mu0 times the magnetization vector.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import erf

HBARC = sc.hbar * sc.c / sc.e * 1e9            # eV nm
MC2 = sc.m_e * sc.c**2 / sc.e                  # eV
E_HBAR = sc.e / sc.hbar * 1e-18                # rad/(T nm^2)
CB = sc.c * 1e-9                               # V/nm per tesla, for c*B

# ---- example parameters (rough values for a permalloy-like bar) ----
BEAM = 300e3
V0 = 20.0
MU_M = np.array([0.0, 1.0, 0.0])
PRISMS = [(np.array([-30., -100., 0.]), np.array([0., 100., 10.])),
          (np.array([0., -100., 0.]), np.array([30., 100., 20.]))]


def wavenumber(energy):
    return np.sqrt(energy**2 + 2 * energy * MC2) / HBARC


K0 = wavenumber(BEAM)
BETA = K0 * HBARC / (BEAM + MC2)
C_E = 1 / (HBARC * BETA)                       # rad/(V nm)
slope = (wavenumber(BEAM + 50) - wavenumber(BEAM - 50)) / 100
assert abs(slope / C_E - 1) < 1e-6


def flip(angle_deg):
    """Rotation by 180 degrees about the in-plane axis at this angle from x."""
    a = np.radians(angle_deg)
    n = np.array([np.cos(a), np.sin(a), 0.0])
    return 2 * np.outer(n, n) - np.eye(3)


UPRIGHT = np.eye(3)
FLIP_Y = flip(90)
TURN_Z = np.diag([-1., -1., 1.])

# ---- phases from the definition: surface currents and line integrals ----
G_LONG, W_LONG = np.polynomial.legendre.leggauss(100)
G_THIN, W_THIN = np.polynomial.legendre.leggauss(4)
G_LINE, W_LINE = np.polynomial.legendre.leggauss(240)
U = G_LINE * np.pi / 2
Z_LINE = 60 * np.tan(U)
DZ_LINE = 60 / np.cos(U)**2 * W_LINE * np.pi / 2


def side_currents(R, muM):
    """Positions and z-components of mu0*(M x normal) on the rotated side faces.
    Top and bottom faces carry no z-current for the rotations used here."""
    positions, currents = [], []
    for lo, hi in PRISMS:
        half, mid = (hi - lo) / 2, (hi + lo) / 2
        for ax in (0, 1):
            other = 1 - ax
            for sign in (-1, 1):
                r = np.zeros((100, 4, 3))
                r[..., ax] = mid[ax] + sign * half[ax]
                r[..., other] = (mid[other] + half[other] * G_LONG)[:, None]
                r[..., 2] = mid[2] + half[2] * G_THIN
                normal = np.zeros(3)
                normal[ax] = sign
                k_z = np.cross(R @ muM, R @ normal)[2]
                w = np.outer(W_LONG * half[other], W_THIN * half[2])
                positions.append(r.reshape(-1, 3) @ R.T)
                currents.append(k_z * w.ravel())
    return np.vstack(positions), np.concatenate(currents)


def recorded_phase(point, R, muM):
    """Total phase at a laboratory image point for the specimen rotated by R."""
    pos, cur = side_currents(R, muM)
    d2 = (point[0] - pos[:, 0])**2 + (point[1] - pos[:, 1])**2
    dist = np.sqrt(d2[:, None] + (Z_LINE[None, :] - pos[:, 2:3])**2)
    a_z = cur @ (1 / dist) / (4 * np.pi)
    magnetic = -E_HBAR * np.sum(a_z * DZ_LINE)
    dz = 0.01
    z = (np.arange(6000) + 0.5) * dz - 30
    lab = np.column_stack([np.full_like(z, point[0]), np.full_like(z, point[1]), z])
    body = lab @ R                             # inverse rotation of every point
    inside = np.zeros(len(z), bool)
    for lo, hi in PRISMS:
        inside |= np.all((body > lo) & (body < hi), axis=1)
    return C_E * V0 * inside.sum() * dz + magnetic


# ---- closed forms ----
def corner(X, Y):
    return 0.5 * Y * np.log(X**2 + Y**2) + X * np.arctan(Y / X)


def phi_m(x, y, muM=MU_M):
    total = 0.0
    for lo, hi in PRISMS:
        xa, xb, ya, yb = x - hi[0], x - lo[0], y - hi[1], y - lo[1]
        gx = corner(xb, yb) - corner(xa, yb) - corner(xb, ya) + corner(xa, ya)
        gy = corner(yb, xb) - corner(ya, xb) - corner(yb, xa) + corner(ya, xa)
        total = total + (hi[2] - lo[2]) * (muM[1] * gx - muM[0] * gy)
    return E_HBAR * total / (2 * np.pi)


def phi_e(x, y):
    t = 0.0
    for lo, hi in PRISMS:
        t = t + (hi[2] - lo[2]) * ((x > lo[0]) & (x < hi[0]) & (y > lo[1]) & (y < hi[1]))
    return C_E * V0 * t


generic_M = np.array([0.4, 0.8, 0.3])
for p in ([-45., 20.], [-15., -40.], [15., 55.], [45., -10.]):
    p = np.array(p)
    fe, fm = phi_e(*p), phi_m(*p, generic_M)
    up = recorded_phase(p, UPRIGHT, generic_M)
    assert abs(up - fe - fm) < 1e-6
    for R in (FLIP_Y, flip(30)):
        down = recorded_phase(R[:2, :2] @ p, R, generic_M)
        assert abs((up + down) / 2 - fe) < 1e-6
        assert abs((up - down) / 2 - fm) < 1e-6
    turned = recorded_phase(TURN_Z[:2, :2] @ p, TURN_Z, generic_M)
    assert abs(turned - up) < 1e-6             # turning in the plane separates nothing

# ---- Lorentz force on relativistic trajectories in smooth fields ----
S = 15.0
CENTRE_V, CENTRE_A = np.array([4., -3., 6.]), np.array([-5., 2., -4.])
A_VEC = np.array([6., -9., 15.])               # T nm


def lorentz_kick(start, R):
    def rhs(_, s):
        r, p = R.T @ s[:3], s[3:]
        dv, da = r - CENTRE_V, r - CENTRE_A
        e_field = V0 * dv / S**2 * np.exp(-dv @ dv / (2 * S**2))
        b_field = np.cross(-da / S**2 * np.exp(-da @ da / (2 * S**2)), A_VEC)
        velocity = p / np.sqrt(p @ p + MC2**2)
        force = -(R @ e_field + np.cross(velocity, CB * (R @ b_field)))
        return np.concatenate([velocity, force])
    s0 = np.array([start[0], start[1], -130., 0., 0., K0 * HBARC])
    sol = solve_ivp(rhs, (0, 260 / BETA), s0, method="DOP853",
                    rtol=1e-10, atol=1e-9, max_step=6.0)
    return sol.y[3:5, -1]


def smooth_phases(p):
    z = np.linspace(-150, 150, 3001)
    dz = z[1] - z[0]
    g = [np.exp(-((p[0] - c[0])**2 + (p[1] - c[1])**2 + (z - c[2])**2) / (2 * S**2))
         for c in (CENTRE_V, CENTRE_A)]
    return np.array([C_E * V0 * g[0].sum() * dz, -E_HBAR * A_VEC[2] * g[1].sum() * dz])


start = np.array([11., 7.])
R = flip(30)
P = R[:2, :2]
kick_up = lorentz_kick(start, UPRIGHT)
kick_down = P.T @ lorentz_kick(P @ start, R)
h = 0.01
grad = np.array([(smooth_phases(start + h * d) - smooth_phases(start - h * d)) / (2 * h)
                 for d in np.eye(2)])          # rows x, y; columns electric, magnetic
scale = HBARC * np.abs(grad).max()
# tolerance: the electron moves slightly sideways inside the field
assert np.abs((kick_up + kick_down) / 2 - HBARC * grad[:, 0]).max() < 3e-4 * scale
assert np.abs((kick_up - kick_down) / 2 - HBARC * grad[:, 1]).max() < 3e-4 * scale

# ---- wave propagation through the thickness of a very long bar ----
NX, DX, DZ, EDGE = 4096, 0.1, 0.5, 0.5
x = (np.arange(NX) - (NX - 1) / 2) * DX
z_mid = (np.arange(40) + 0.5) * DZ


def soft_step(u):
    return 0.5 * (1 + erf(u / (np.sqrt(2) * EDGE)))


left = soft_step(x + 30) - soft_step(x)
right = soft_step(x) - soft_step(x - 30)
shape = (z_mid < 10)[:, None] * left + (z_mid < 20)[:, None] * right


def vector_potential(b_y):
    """A_z in the gauge A_x = 0, from B_y = -dA_z/dx."""
    c = np.zeros_like(b_y)
    c[:, 1:] = np.cumsum((b_y[:, 1:] + b_y[:, :-1]) / 2, axis=1) * DX
    return -(c - c[:, -1:] / 2)


def exit_phase(potential, b_y):
    a_z = vector_potential(b_y)
    kx = 2 * np.pi * np.fft.fftfreq(NX, DX)
    half = np.exp(-1j * kx**2 * DZ / (4 * K0))
    psi = np.ones(NX, complex)
    for v, a in zip(potential, a_z):
        psi = np.fft.ifft(half * np.fft.fft(psi))
        psi = psi * np.exp(1j * (C_E * v - E_HBAR * a) * DZ)
        psi = np.fft.ifft(half * np.fft.fft(psi))
    return np.unwrap(np.angle(psi))


pot, b_y = V0 * shape, MU_M[1] * shape
wave_up = exit_phase(pot, b_y)
# about the y axis: x -> -x, z -> -z, and B_y keeps its sign
wave_down = exit_phase(pot[::-1, ::-1], b_y[::-1, ::-1])[::-1]
half_sum, half_dif = (wave_up + wave_down) / 2, (wave_up - wave_down) / 2
err_e = np.abs(half_sum - C_E * pot.sum(0) * DZ)
flux_left = np.concatenate([[0], np.cumsum((b_y[:, 1:] + b_y[:, :-1]).sum(0) / 2)]) * DX * DZ
err_m = np.abs(half_dif - E_HBAR * (flux_left - flux_left[-1] / 2))
window = np.abs(x) < 100
far = window & (np.min(np.abs(x[:, None] - np.array([-30, 0, 30])), axis=1) > 4)
assert max(err_e[far].max(), err_m[far].max()) < 2e-5
assert max(err_e[window].max(), err_m[window].max()) < 2e-2
wave_span = half_dif[np.argmin(abs(x - 60))] - half_dif[np.argmin(abs(x + 60))]

# ---- reference wave that crosses the stray field ----
DIST = 500.0
p = np.array([15., 0.])
Pm = FLIP_Y[:2, :2]
leaks = []
for D in (np.array([DIST, 0.]), np.array([0., DIST])):
    up = recorded_phase(p, UPRIGHT, MU_M) - recorded_phase(p - D, UPRIGHT, MU_M)
    down = recorded_phase(Pm @ p, FLIP_Y, MU_M) - recorded_phase(Pm @ p - D, FLIP_Y, MU_M)
    leaks.append((up + down) / 2 - phi_e(*p))
assert abs(leaks[0] - (phi_m(15. + DIST, 0.) - phi_m(15. - DIST, 0.)) / 2) < 1e-6
assert abs(leaks[1]) < 1e-6
xs = np.linspace(-59.5, 59.5, 120)
ref_leak = (phi_m(xs + DIST, 0.) - phi_m(xs - DIST, 0.)) / 2

# ---- other neglected effects ----
second_order = (wavenumber(BEAM + V0) - K0 - C_E * V0) * 20
xg = np.arange(-60, 60, 0.1) + 0.05
shift_leak_m = np.abs(phi_e(xg + 1, 0.) - phi_e(xg, 0.)).max() / 2
shift_leak_e = abs(phi_m(16., 0.) - phi_m(15., 0.)) / 2

V_G = 5.0                                      # rough lattice Fourier coefficient for a higher-order reflection, V; low orders are stronger
q = C_E * V_G
bragg = [np.angle(expm(1j * 20 * np.array([[0, q], [q, d]]))[0, 0])
         for d in np.linspace(-1, 1, 401)]     # d: 2 pi times excitation error, 1/nm
bragg_max = np.max(np.abs(bragg))


def demag(a, b, c):
    """Demagnetizing factor along edge a of an a x b x c prism, from face charges."""
    def pair(d):
        def f(u):
            s = np.sqrt(u * u + d * d)
            return (b - u) * (c * np.arcsinh(c / s) - np.sqrt(c * c + s * s) + s)
        return 4 * (quad(f, 0, min(b, c), limit=200)[0]
                    + (quad(f, c, b, limit=200)[0] if b > c else 0.0))
    return (pair(0.0) - pair(a)) / (2 * np.pi * a * b * c)


NXf, NYf, NZf = demag(60, 200, 15), demag(200, 60, 15), demag(15, 200, 60)
assert abs(NXf + NYf + NZf - 1) < 1e-6
B_RES, TILT, TEMP = 5e-3, 2.0, 300.0
aniso_field = MU_M[1] * (NXf - NYf)
cant_out = np.degrees(B_RES / (MU_M[1] * (NZf - NYf)))
cant_in = np.degrees(B_RES * np.sin(np.radians(TILT)) / aniso_field)
volume = 60 * 200 * 15 * 1e-27
barrier = 0.5 * MU_M[1]**2 / sc.mu_0 * (NXf - NYf) * volume / (sc.k * TEMP)

# ---- output ----
print(f"beam energy: {BEAM/1e3:.0f} keV")
print(f"electron speed v/c: {BETA:.4f}")
print(f"wavelength: {2*np.pi/K0*1e3:.4f} pm")
print(f"C_E: {C_E*1e3:.4f} mrad/(V nm)")
print(f"e/hbar: {E_HBAR*1e3:.4f} mrad/(T nm^2)")
print(f"mean inner potential (rough): {V0:.0f} V; mu0*M along y (rough): {MU_M[1]:.1f} T")
print("bar: x -30..30 nm, y -100..100 nm; thickness 10 nm (x<0), 20 nm (x>0)")
print("flip about y; phases in rad on the line y = 0:")
print("  x (nm)  upright  flipped(at -x)  half-sum  half-difference")
for xv in (-45., -15., 15., 45.):
    up = recorded_phase([xv, 0.], UPRIGHT, MU_M)
    down = recorded_phase([-xv, 0.], FLIP_Y, MU_M)
    assert abs((up + down) / 2 - phi_e(xv, 0.)) < 1e-6
    assert abs((up - down) / 2 - phi_m(xv, 0.)) < 1e-6
    print(f"  {xv:5.0f}  {up:8.4f}  {down:8.4f}  {(up+down)/2+0.0:8.4f}  {(up-down)/2:8.4f}")
raw = (recorded_phase([15., 0.], UPRIGHT, MU_M) - recorded_phase([15., 0.], FLIP_Y, MU_M)) / 2
print(f"half-difference at x = 15 nm WITHOUT mirroring: {raw:.4f} rad")
print(f"very long bar, magnetic phase step from wave propagation: {wave_span:.4f} rad")
print(f"very long bar, (e/hbar) * flux: {E_HBAR*flux_left[-1]:.4f} rad")
print("Lorentz test, kicks (x, y) in eV/c:")
print("  half-sum", np.round((kick_up + kick_down) / 2, 4),
      " hbar*grad phi_e", np.round(HBARC * grad[:, 0], 4))
print("  half-difference", np.round((kick_up - kick_down) / 2, 4),
      " hbar*grad phi_m", np.round(HBARC * grad[:, 1], 4))
print("Neglected effects:")
print(f"second order in V, 20 nm: {second_order:.2e} rad")
print(f"propagation, over 4 nm from edges: electric {err_e[far].max():.1e}, "
      f"magnetic {err_m[far].max():.1e} rad")
print(f"propagation, exit face in focus, at edges ({EDGE} nm rms width): electric {err_e[window].max():.1e}, "
      f"magnetic {err_m[window].max():.1e} rad")
print(f"1 nm misregistration, false magnetic phase at outer edge: {shift_leak_m:.3f} rad")
print(f"1 nm misregistration, false electric phase at x = 15 nm: {shift_leak_e:.4f} rad")
print(f"Bragg grain, 20 nm, higher-order reflection, lattice coefficient {V_G:.0f} V (rough): "
      f"phase up to {bragg_max:.3f} rad")
print(f"reference {DIST:.0f} nm away across flip axis, half-sum error at x = 15 nm: "
      f"{leaks[0]:.4f} rad")
print(f"  its variation over |x| < 60 nm: {np.ptp(ref_leak):.5f} rad")
print(f"reference {DIST:.0f} nm away along flip axis, half-sum error: {abs(leaks[1]):.1e} rad")
print(f"demagnetizing factors of 60 x 200 x 15 nm bar: x {NXf:.4f}, y {NYf:.4f}, z {NZf:.4f}")
print(f"in-plane anisotropy field: {aniso_field*1e3:.1f} mT")
print(f"residual lens field (rough): {B_RES*1e3:.0f} mT; flip tilt error: {TILT:.0f} deg")
print(f"canting of M for uniform thickness: out of plane {cant_out:.3f} deg, in plane {cant_in:.3f} deg")
print(f"coherent-rotation barrier at {TEMP:.0f} K: {barrier:.0f} kT")
print("done: every assertion held")
```

Printed output:

```
beam energy: 300 keV
electron speed v/c: 0.7765
wavelength: 1.9687 pm
C_E: 6.5262 mrad/(V nm)
e/hbar: 1.5193 mrad/(T nm^2)
mean inner potential (rough): 20 V; mu0*M along y (rough): 1.0 T
bar: x -30..30 nm, y -100..100 nm; thickness 10 nm (x<0), 20 nm (x>0)
flip about y; phases in rad on the line y = 0:
  x (nm)  upright  flipped(at -x)  half-sum  half-difference
    -45   -0.4856    0.4856    0.0000   -0.4856
    -15    0.9335    1.6770    1.3052   -0.3718
     15    2.7963    2.4246    2.6105    0.1859
     45    0.5216   -0.5216    0.0000    0.5216
half-difference at x = 15 nm WITHOUT mirroring: 0.5597 rad
very long bar, magnetic phase step from wave propagation: 1.3673 rad
very long bar, (e/hbar) * flux: 1.3673 rad
Lorentz test, kicks (x, y) in eV/c:
  half-sum [-21.6354 -30.9073]  hbar*grad phi_e [-21.6357 -30.9082]
  half-difference [6.4391 2.0122]  hbar*grad phi_m [6.4393 2.0123]
Neglected effects:
second order in V, 20 nm: -2.12e-05 rad
propagation, over 4 nm from edges: electric 1.0e-06, magnetic 2.0e-07 rad
propagation, exit face in focus, at edges (0.5 nm rms width): electric 4.5e-03, magnetic 8.7e-04 rad
1 nm misregistration, false magnetic phase at outer edge: 1.305 rad
1 nm misregistration, false electric phase at x = 15 nm: 0.0131 rad
Bragg grain, 20 nm, higher-order reflection, lattice coefficient 5 V (rough): phase up to 0.142 rad
reference 500 nm away across flip axis, half-sum error at x = 15 nm: 0.0860 rad
  its variation over |x| < 60 nm: 0.00137 rad
reference 500 nm away along flip axis, half-sum error: 0.0e+00 rad
demagnetizing factors of 60 x 200 x 15 nm bar: x 0.2099, y 0.0600, z 0.7302
in-plane anisotropy field: 149.9 mT
residual lens field (rough): 5 mT; flip tilt error: 2 deg
canting of M for uniform thickness: out of plane 0.427 deg, in plane 0.067 deg
coherent-rotation barrier at 300 K: 2592 kT
done: every assertion held
```
